# Lindhard's Characteristic Axial Channelling Angle: Two Derivations: a program that tests the result

```python
"""Lindhard's characteristic angle for an ion meeting an atomic row.

Result under test: psi1 = sqrt(2 Z1 Z2 e^2 / (E d)), the angle scale set by
conservation of E psi^2 + U(r), with U(r) = (Z1 Z2 e^2/d) ln(1 + b^2/r^2).
E: ion kinetic energy (eV); d: atomic spacing in the row (nm);
Z1, Z2: ion and target charges; b = sqrt(3) times the screening length;
rho: two-dimensional rms thermal displacement of a row atom.
Lengths are in nm, energies in eV, angles in radians unless printed in deg.
The discrete-row simulation gives one transverse kick per atom; a separate
Newtonian trajectory uses the full force of every atom in the row.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import k0

bohr = const.physical_constants["Bohr radius"][0] * 1e9
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
e2 = 2 * rydberg * bohr
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
assert abs(e2 / coulomb - 1) < 1e-7

Z1, Z2 = 2, 14
E = 2.0e6
d = 0.543            # rough typical silicon <100> row spacing
u1 = 0.0075          # rough one-dimensional rms displacement, room temperature
stopping = 250.0     # rough electronic stopping power, eV/nm
depth = 100.0
rho = np.sqrt(2) * u1
screen = (9 * np.pi**2 / 128) ** (1 / 3) * bohr / Z2 ** (1 / 3)
b = np.sqrt(3) * screen
q = Z1 * Z2 * e2
K = q / d


def lindhard_angle(energy, spacing):
    return np.sqrt(2 * q / (energy * spacing))


psi1 = lindhard_angle(E, d)

# Row average of the atomic potential, by quadrature
quad_error = 0.0
for r in (0.005, rho, 0.03, 0.1):
    def atom_potential(u, r=r):
        R2 = r * r + (b * u) ** 2
        return q * (1 / np.sqrt(R2) - 1 / np.sqrt(R2 + b * b))
    average = 2 * b * quad(atom_potential, 0, np.inf, limit=300)[0] / d
    quad_error = max(quad_error, abs(average / (K * np.log1p(b*b/r**2)) - 1))
assert quad_error < 1e-6

# Newtonian trajectory past individual atoms; arc variable is v0 times time
r_turn = b / np.sqrt(np.exp(2.0) - 1)     # continuum turning point at psi1
x_start = 0.3
path = 2.2 * x_start / psi1
atoms = d * (np.arange(-30, int(path / d) + 31) + 0.5)


def newton(s, y):
    dz = y[0] - atoms
    R2 = dz * dz + y[1] ** 2
    g = q * (R2 ** -1.5 - (R2 + b * b) ** -1.5) / (2 * E)
    return [y[2], y[3], np.dot(g, dz), y[1] * g.sum()]


def turning(s, y):
    return y[3]


slope0 = -np.sqrt(psi1**2 - K * np.log1p((b / x_start) ** 2) / E)
orbit = solve_ivp(newton, (0, path),
                  [0.0, x_start, np.sqrt(1 - slope0**2), slope0],
                  method="DOP853", rtol=1e-9, atol=1e-12,
                  max_step=d / 4, events=turning)
assert orbit.success and len(orbit.y_events[0]) == 1
r_newton = orbit.y_events[0][0][1]
x_end, slope_end = orbit.y[1, -1], orbit.y[3, -1]
exit_ratio = (slope_end**2 + K * np.log1p((b / x_end)**2) / E) / psi1**2
assert x_end > 0.2 and slope_end > 0
assert abs(r_newton / r_turn - 1) < 0.03   # finite atomic spacing
assert abs(exit_ratio - 1) < 0.02


def shoot(psi, energy, spacing, n=200):
    """Kick-by-kick passage for n starting phases.
    Returns the nearest atom distance, the crossed fraction, the lowest
    midplane transverse energy over E, and the largest exit deviation."""
    k = q / (spacing * energy)
    x = 0.5 + spacing * psi * (np.arange(n) + 0.5) / n
    t = -np.sqrt(psi**2 - k * np.log1p((b / x) ** 2))
    x = x + t * spacing / 2
    nearest, lowest = np.inf, np.inf
    for _ in range(20000):
        nearest = min(nearest, np.abs(x).min())
        t = t + spacing * k * b * b / (x * (x * x + b * b))
        middle = x + t * spacing / 2
        transverse = t * t + k * np.log1p((b / middle) ** 2)
        lowest = min(lowest, transverse.min())
        x = x + t * spacing
        if np.all((x * t > 0) & (np.abs(x) > 0.5)):
            deviation = np.abs(transverse - psi**2).max()
            return nearest, np.mean(x < 0), lowest, deviation
    raise RuntimeError("ion did not leave the row")


# Midplane transverse-energy deviation caused by discrete atoms
_, crossed, lowest, exit_dev = shoot(psi1, E, d)
dip_sim = (psi1**2 - lowest) / psi1**2
U_prime = -2 * K * b * b / (r_turn * (r_turn**2 + b * b))
dip_formula = d**2 * U_prime**2 / (24 * E) / (E * psi1**2)
assert crossed == 0
assert abs(dip_sim / dip_formula - 1) < 0.15   # next order in spacing
assert exit_dev / psi1**2 < dip_sim / 3


# Angle at which the simulated ion just reaches distance rho
def simulated_critical(energy, spacing):
    p = lindhard_angle(energy, spacing)
    return p * brentq(lambda f: shoot(f * p, energy, spacing)[0] - rho,
                      0.6, 1.38, xtol=1e-6)


psi_c = psi1 * np.sqrt(0.5 * np.log1p((b / rho) ** 2))
psi_c_sim = simulated_critical(E, d)
exponent_E = np.log(simulated_critical(2 * E, d)
                    / simulated_critical(E / 2, d)) / np.log(4)
exponent_d = np.log(psi_c_sim / simulated_critical(E, d / np.sqrt(2))) \
    / np.log(np.sqrt(2))
assert abs(psi_c_sim / psi_c - 1) < 0.015
assert abs(exponent_E + 0.5) < 0.02
assert abs(exponent_d + 0.5) < 0.03


# Lower bound on the angle at which an ion can cross between two atoms
def crossing_bound(energy, spacing):
    s2 = q * spacing / energy

    def step_needed(log_r):
        r = np.exp(log_r)
        return r + s2 * b * b / (r * (r * r + b * b))
    best = minimize_scalar(step_needed, bounds=(-14, 4), method="bounded",
                           options={"xatol": 1e-9})
    return best.fun / spacing


bound = crossing_bound(E, d)
assert abs(bound / (np.sqrt(2) * psi1) - 1) < 0.02
s = psi1 * d / np.sqrt(2)
onset_estimate = np.sqrt(2 + 0.5 * np.log1p(b * b / (4 * s * s)))
onset = None
for factor in np.arange(1.30, 2.80, 0.01):
    if shoot(factor * psi1, E, d, 400)[1] > 0:
        onset = factor
        break
assert onset is not None and onset * psi1 > bound
assert abs(onset / onset_estimate - 1) < 0.08
E_star = q * d / b**2


def bound_exponent(energy):
    return np.log(crossing_bound(1.01 * energy, d)
                  / crossing_bound(energy / 1.01, d)) / np.log(1.01**2)


low = E_star * 1e-6      # formal asymptotic test of the minimization
low_formula = 4 * b / (3 * d) * (3 * q * d / (low * b * b)) ** 0.25
assert abs(crossing_bound(low, d) / low_formula - 1) < 0.01
assert abs(bound_exponent(low) + 0.25) < 0.005
assert abs(bound_exponent(E) + 0.5) < 0.02


# Thermal smearing of the row potential at distance rho
def smeared_potential(n):
    mid = (np.arange(n) + 0.5) / n
    shift = rho * np.sqrt(-np.log(mid))[:, None]
    phi = 2 * np.pi * mid[None, :]
    dist2 = rho**2 + shift**2 - 2 * rho * shift * np.cos(phi)
    return K * np.mean(np.log1p(b * b / dist2))


smear_coarse, smear = smeared_potential(300), smeared_potential(600)
smear_shift = abs(smear / smear_coarse - 1)
assert smear_shift < 2e-3
psi_smear = np.sqrt(smear / E)


# Moliere screening, for one row and for the whole <100> array of rows
def moliere(r):
    return 2 * K * sum(w * k0(c * r / screen) for w, c in
                       ((0.10, 6.0), (0.55, 1.2), (0.35, 0.3)))


psi_moliere = np.sqrt(moliere(rho) / E)
side = d / np.sqrt(8)


def array_potential(x, y, n):
    i, j = np.meshgrid(np.arange(-n, n + 1), np.arange(-n, n + 1))
    return moliere(np.hypot(x - i * side, y - j * side)).sum()


def array_barrier(n):
    angles = 2 * np.pi * (np.arange(24) + 0.5) / 24
    near = np.mean([array_potential(rho * np.cos(f), rho * np.sin(f), n)
                    for f in angles])
    return near - array_potential(side / 2, side / 2, n)


barrier = array_barrier(8)
array_shift = abs(barrier / array_barrier(5) - 1)
assert array_shift < 1e-3
psi_array = np.sqrt(barrier / E)

# Other neglected effects
M = const.physical_constants[
    "alpha particle mass energy equivalent in MeV"][0] * 1e6
m_e = const.physical_constants[
    "electron mass energy equivalent in MeV"][0] * 1e6
pv_half = E * (E + 2 * M) / (E + M) / 2
relativity = np.sqrt(E / pv_half) - 1
momentum_c = np.sqrt(E * (E + 2 * M))
hbar_c = const.hbar * const.c / const.e * 1e9
wavelength = hbar_c / (momentum_c * psi1)
speed_ratio = momentum_c / (E + M) / const.fine_structure
loss = stopping * depth
loss_effect = lindhard_angle(E - loss, d) / psi1 - 1
heating = m_e / M * loss
assert wavelength < 0.1 * screen and speed_ratio > Z1

deg = np.degrees
print(f"Ion charge Z1, target charge Z2: {Z1}, {Z2}")
print(f"Beam energy E: {E/1e6:.2f} MeV")
print(f"Row spacing d (rough): {d:.3f} nm")
print(f"e^2: {e2:.5f} eV nm")
print(f"Thomas-Fermi screening length a: {screen:.5f} nm")
print(f"Potential range b: {b:.5f} nm")
print(f"1D rms thermal displacement (rough): {u1:.4f} nm")
print(f"2D rms thermal displacement rho: {rho:.5f} nm")
print(f"Row potential scale K: {K:.2f} eV")
print(f"Transverse energy E psi1^2: {E*psi1**2:.2f} eV")
print(f"psi1: {psi1*1e3:.3f} mrad = {deg(psi1):.4f} deg")
print(f"Row-average quadrature, largest relative error: {quad_error:.1e}")
print(f"Turning distance at psi1, continuum: {r_turn:.5f} nm")
print(f"Turning distance at psi1, Newtonian: {r_newton:.5f} nm")
print(f"Exit/entry transverse energy, Newtonian: {exit_ratio:.5f}")
print(f"Midplane energy dip, simulated: {100*dip_sim:.4f} %")
print(f"Midplane energy dip, formula: {100*dip_formula:.4f} %")
print(f"Exit energy deviation, kicks: {100*exit_dev/psi1**2:.5f} %")
print(f"Thermal critical angle / psi1: {psi_c/psi1:.4f}")
print(f"Thermal critical angle, formula: {deg(psi_c):.4f} deg")
print(f"Thermal critical angle, simulated: {deg(psi_c_sim):.4f} deg")
print(f"Simulated exponent in E: {exponent_E:.4f}")
print(f"Simulated exponent in d: {exponent_d:.4f}")
print(f"Length s = psi1 d/sqrt(2): {s:.5f} nm")
print(f"Crossing lower bound / psi1: {bound/psi1:.4f}")
print(f"Crossing onset / psi1, simulated: {onset:.2f}")
print(f"Crossing onset / psi1, estimate: {onset_estimate:.3f}")
print(f"Changeover energy E*: {E_star/1e3:.2f} keV")
print(f"Crossing-bound energy exponent at 2 MeV: {bound_exponent(E):.4f}")
print(f"Crossing-bound energy exponent at 1 keV: {bound_exponent(1e3):.4f}")
print(f"Critical angle, smeared row: {deg(psi_smear):.4f} deg")
print(f"Smeared potential, grid shift: {100*smear_shift:.4f} %")
print(f"Critical angle, Moliere row: {deg(psi_moliere):.4f} deg")
print(f"Critical angle, Moliere array: {deg(psi_array):.4f} deg")
print(f"Moliere array barrier, size shift: {100*array_shift:.5f} %")
print(f"Relativistic change of psi1: {100*relativity:.4f} %")
print(f"Reduced transverse wavelength at psi1: {wavelength:.6f} nm")
print(f"Ion speed / Bohr speed: {speed_ratio:.2f}")
print(f"Stopping power (rough): {stopping:.0f} eV/nm")
print(f"Depth for loss estimates: {depth:.0f} nm")
print(f"Energy loss over that depth: {loss/1e3:.1f} keV")
print(f"Resulting change of psi1: {100*loss_effect:.3f} %")
print(f"Upper bound on electronic transverse heating: {heating:.2f} eV")
print("every check passed")
```

Printed output:

```
Ion charge Z1, target charge Z2: 2, 14
Beam energy E: 2.00 MeV
Row spacing d (rough): 0.543 nm
e^2: 1.43996 eV nm
Thomas-Fermi screening length a: 0.01944 nm
Potential range b: 0.03367 nm
1D rms thermal displacement (rough): 0.0075 nm
2D rms thermal displacement rho: 0.01061 nm
Row potential scale K: 74.25 eV
Transverse energy E psi1^2: 148.50 eV
psi1: 8.617 mrad = 0.4937 deg
Row-average quadrature, largest relative error: 2.1e-15
Turning distance at psi1, continuum: 0.01332 nm
Turning distance at psi1, Newtonian: 0.01334 nm
Exit/entry transverse energy, Newtonian: 1.00000
Midplane energy dip, simulated: 0.3853 %
Midplane energy dip, formula: 0.3844 %
Exit energy deviation, kicks: 0.00000 %
Thermal critical angle / psi1: 1.0965
Thermal critical angle, formula: 0.5414 deg
Thermal critical angle, simulated: 0.5406 deg
Simulated exponent in E: -0.4984
Simulated exponent in d: -0.5012
Length s = psi1 d/sqrt(2): 0.00331 nm
Crossing lower bound / psi1: 1.4074
Crossing onset / psi1, simulated: 1.89
Crossing onset / psi1, estimate: 1.909
Changeover energy E*: 19.31 keV
Crossing-bound energy exponent at 2 MeV: -0.4952
Crossing-bound energy exponent at 1 keV: -0.2671
Critical angle, smeared row: 0.5251 deg
Smeared potential, grid shift: 0.0013 %
Critical angle, Moliere row: 0.5117 deg
Critical angle, Moliere array: 0.4895 deg
Moliere array barrier, size shift: 0.00000 %
Relativistic change of psi1: 0.0134 %
Reduced transverse wavelength at psi1: 0.000188 nm
Ion speed / Bohr speed: 4.49
Stopping power (rough): 250 eV/nm
Depth for loss estimates: 100 nm
Energy loss over that depth: 25.0 keV
Resulting change of psi1: 0.631 %
Upper bound on electronic transverse heating: 3.43 eV
every check passed
```
